**Crossing of lifetime curves before and after iron-boron pair dissociation**

For dilute iron in boron-doped silicon, the curves cross at $\Delta n_x=(L_B-L_i)/(S_i-S_B)$, with $L=(n_0+n_1)/c_p+(p_0+p_1)/c_n$ and $S=1/c_p+1/c_n$. Here $B$ and $i$ denote pairs and interstitial iron, $n_0,p_0$ are equilibrium densities, $n_1,p_1$ are level densities, and $c_n,c_p$ are capture coefficients. The program solves the capture and emission balance with charge neutrality and asserts that the resulting lifetimes and crossings agree with the derived formulas. It also asserts a single sign change on the scanned density range, a common crossing for partly paired samples, agreement at three dopings and at 310 K, and no crossing on that range for a chosen counterexample. For the rough parameters used, the output gives $\Delta n_x=1.49\times10^{14}\ \mathrm{cm^{-3}}$ at a boron density of $10^{16}\ \mathrm{cm^{-3}}$. Trapped charge shifts this by 0.087 % at an iron density of $10^{13}\ \mathrm{cm^{-3}}$, and by less at lower iron densities. An added 2 ms recombination channel after illumination makes the crossing depend on iron density, with a shift of 8.8 % at $10^{11}\ \mathrm{cm^{-3}}$. The crossing density and its weak doping dependence in the output hinge on the pair's electron cross section, set to $3\times10^{-14}\ \mathrm{cm^2}$. With $3\times10^{-15}\ \mathrm{cm^2}$ the formula gives $3.3\times10^{14}\ \mathrm{cm^{-3}}$ at the same doping, and a rise by a factor of about 3.4 between boron densities of $3\times10^{15}$ and $3\times10^{16}\ \mathrm{cm^{-3}}$.

## Numerical verification

```python
"""
Result under test: lifetime curves of boron-doped silicon with all iron in
FeB pairs, and with all iron interstitial, cross at an excess density
  dn_x = (L_pair - L_int) / (S_int - S_pair),
  L = (n0+n1)/cp + (p0+p1)/cn,   S = 1/cp + 1/cn,
which does not contain the iron density when iron is dilute.
n0, p0: equilibrium electron and hole densities; n1, p1: densities with the
Fermi level at the defect level; cn, cp: capture coefficients.
The independent side solves bare capture/emission balance together with
charge neutrality, including the charge held by the iron centres.
Densities in cm^-3, cross sections in cm^2, energies in eV, times in s.
Material parameters are rough illustrative values. The crossing and its doping
dependence vary strongly with the pair's electron cross section.
Array order: pair, interstitial.
"""
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq
import mpmath as mp

BORON = 1e16
GAP = 1.12
NC300, NV300 = 2.9e19, 3.1e19
V_N, V_P = 2.0e7, 1.6e7
PAIR_DEPTH, INT_HEIGHT = 0.23, 0.38
SIGMA_N = np.array([3e-14, 4e-14])
SIGMA_P = np.array([2e-15, 7e-17])
TAU_OTHER = 500e-6
B_RAD, AUGER_N, AUGER_P = 5e-15, 3e-31, 1e-31
MU_N, MU_P = 1100.0, 400.0
PAIR_DONOR_HEIGHT = 0.10


def make_centres(temp=300.0, depth=PAIR_DEPTH, sigma_n_pair=SIGMA_N[0]):
    """Capture coefficients and level densities of both centres."""
    kt = k * temp / e
    nc = NC300 * (temp / 300) ** 1.5
    nv = NV300 * (temp / 300) ** 1.5
    below_ec = np.array([depth, GAP - INT_HEIGHT])
    speed = np.sqrt(temp / 300)
    return dict(cn=np.array([sigma_n_pair, SIGMA_N[1]]) * V_N * speed,
                cp=SIGMA_P * V_P * speed,
                n1=nc * np.exp(-below_ec / kt),
                p1=nv * np.exp(-(GAP - below_ec) / kt),
                ni2=nc * nv * np.exp(-GAP / kt))


def filled_share(c, n, p):
    """Stationary electron occupancy from the two-state rate equations."""
    fill = c["cn"] * n + c["cp"] * c["p1"]
    empty = c["cn"] * c["n1"] + c["cp"] * p
    out = []
    for gain, loss in zip(fill, empty):
        matrix = np.array([[gain, -loss], [1.0, 1.0]])
        out.append(np.linalg.solve(matrix, np.array([0.0, 1.0]))[1])
    return np.array(out)


def total_rate(c, x, pairs, ints, boron=BORON, background=1.0,
               extra=0.0, hole_weight=0.0):
    """Net recombination at excess density x, with full neutrality.
    x = (1-hole_weight)*excess electrons + hole_weight*excess holes."""
    iron = np.array([pairs, ints])
    fixed = boron - iron.sum()
    p_eq = boron
    for _ in range(20):
        n_eq = c["ni2"] / p_eq
        p_eq = n_eq + fixed + iron @ filled_share(c, n_eq, p_eq)
    n_eq = c["ni2"] / p_eq
    dn, p = x, p_eq + x
    for _ in range(60):
        n = n_eq + dn
        p_new = n + fixed + iron @ filled_share(c, n, p)
        dn_new = x - hole_weight * ((p_new - p_eq) - dn)
        change = abs(p_new / p - 1) + abs(dn_new / dn - 1)
        p, dn = p_new, dn_new
        if change < 1e-14:
            break
    assert change < 1e-10
    n = n_eq + dn
    f = filled_share(c, n, p)
    by_iron = iron @ (c["cn"] * ((1 - f) * n - f * c["n1"]))
    intrinsic = (B_RAD + AUGER_N * n + AUGER_P * p) * (n * p - c["ni2"])
    return by_iron + background * (dn / TAU_OTHER + intrinsic) + extra * dn


def kinetic_crossing(c, iron, paired=1.0, active=1.0, boron=BORON,
                     extra=0.0, hole_weight=0.0):
    """Density where the rates before and after dissociation are equal."""
    def contrast(log_x):
        x = np.exp(log_x)
        before = total_rate(c, x, iron * paired * active,
                            iron * (1 - paired), boron,
                            hole_weight=hole_weight)
        after = total_rate(c, x, 0.0, iron, boron, extra=extra,
                           hole_weight=hole_weight)
        return np.log(after / before)
    return np.exp(brentq(contrast, np.log(1e13), np.log(1e16), xtol=1e-12))


def denominator(c, dn, p0=BORON):
    n0 = c["ni2"] / p0
    return (n0 + c["n1"] + dn) / c["cp"] + (p0 + c["p1"] + dn) / c["cn"]


def derived_lifetime(c, dn, iron, p0=BORON):
    return denominator(c, dn, p0) / (iron * (c["ni2"] / p0 + p0 + dn))


def derived_crossing(c, p0=BORON):
    low = denominator(c, 0.0, p0)
    slope = 1 / c["cp"] + 1 / c["cn"]
    return (low[0] - low[1]) / (slope[1] - slope[0])


def sign_pattern(c, iron=1e12):
    """Signs of (rate after - rate before) over six decades of density."""
    grid = np.geomspace(1e11, 1e17, 61)
    return np.sign([total_rate(c, x, 0, iron) - total_rate(c, x, iron, 0)
                    for x in grid])


si = make_centres()
kt = k * 300 / e
dn_x = derived_crossing(si)

# Closed lifetime formula against the bare kinetics, for very dilute iron.
for x in (1e12, 1e14, 1e16):
    formula = derived_lifetime(si, x, 1e9)
    kinetic = np.array([x / total_rate(si, x, 1e9, 0, background=0),
                        x / total_rate(si, x, 0, 1e9, background=0)])
    assert np.allclose(formula, kinetic, rtol=2e-5)

# Crossing against full kinetics; remaining shift is trapped charge, order N.
irons = [1e10, 1e11, 1e12, 1e13]
crossings = [kinetic_crossing(si, iron) for iron in irons]
shifts = [value / dn_x - 1 for value in crossings]
for iron, shift in zip(irons, shifts):
    assert abs(shift) < 2 * iron / BORON + 1e-6
assert abs(shifts[3] / shifts[2] - 10) < 0.5

# One crossing only: dissociation harms below it and helps above it.
signs = sign_pattern(si)
assert signs[0] > 0 and signs[-1] < 0
assert np.count_nonzero(np.diff(signs)) == 1

# A deep pair level with faster electron capture gives no crossing.
deep = make_centres(depth=0.50, sigma_n_pair=5e-14)
dn_deep = derived_crossing(deep)
assert dn_deep < 0 and np.all(sign_pattern(deep) < 0)

# Partly paired samples share the crossing.
partial = [kinetic_crossing(si, 1e12, paired=a) for a in (0.3, 0.7)]
assert np.allclose(partial, dn_x, rtol=5e-4)

# Doping and temperature dependence against the kinetics.
dopings = [3e15, 1e16, 3e16]
by_doping = [derived_crossing(si, b) for b in dopings]
for b, value in zip(dopings, by_doping):
    assert abs(kinetic_crossing(si, 1e11, boron=b) / value - 1) < 2e-4
warm = make_centres(temp=310.0)
dn_warm = derived_crossing(warm)
assert abs(kinetic_crossing(warm, 1e11) / dn_warm - 1) < 2e-4

# Leading estimate keeps only the slow hole capture of each centre.
estimate = si["n1"][0] * SIGMA_P[1] / SIGMA_P[0]
assert abs(estimate / dn_x - 1) < 0.10

# Estimates for neglected effects. Positive pairs are only removed from the
# acceptor level here; their own electron capture is left out. It lowers the
# crossing and can reverse the sign of the shift.
conductance = [kinetic_crossing(si, iron, hole_weight=MU_P / (MU_N + MU_P))
               / dn_x - 1 for iron in (1e12, 1e13)]
donor_p1 = NV300 * np.exp(-PAIR_DONOR_HEIGHT / kt)
positive = (BORON + dn_x) / (BORON + dn_x + donor_p1)
shift_positive = kinetic_crossing(si, 1e11, active=1 - positive) / dn_x - 1
added = [kinetic_crossing(si, iron, extra=1 / 2e-3) / dn_x - 1
         for iron in (1e11, 1e12, 1e13)]
assert added[0] > 5 * added[1] > 0
shallow = derived_crossing(make_centres(depth=PAIR_DEPTH - 0.01))
eta = mp.findroot(lambda t: -mp.re(mp.polylog(1.5, -mp.exp(t)))
                  - BORON / NV300, mp.log(BORON / NV300))
degeneracy = float(mp.exp(eta) * NV300 / BORON - 1)

print(f"boron {BORON:.1e} cm^-3, T 300 K, kT {kt:.5f} eV, gap {GAP} eV")
print(f"Nc {NC300:.2e}, Nv {NV300:.2e} cm^-3")
print(f"thermal speeds: electron {V_N:.1e}, hole {V_P:.1e} cm/s")
print(f"pair level below Ec {PAIR_DEPTH} eV")
print(f"interstitial level above Ev {INT_HEIGHT} eV")
for j, name in enumerate(("pair", "interstitial")):
    print(f"{name}: sigma_n {SIGMA_N[j]:.1e}, sigma_p {SIGMA_P[j]:.1e} cm^2")
    print(f"  cn {si['cn'][j]:.3e}, cp {si['cp'][j]:.3e} cm^3/s")
    print(f"  n1 {si['n1'][j]:.3e}, p1 {si['p1'][j]:.3e} cm^-3")
    print(f"  D at dn=0 {denominator(si, 0)[j]:.4e} s cm^-6")
    print(f"  dD/d(dn) {1/si['cp'][j] + 1/si['cn'][j]:.4e} s cm^-3")
print(f"ni {np.sqrt(si['ni2']):.3e}, n0 {si['ni2']/BORON:.3e} cm^-3")
print(f"crossing density, formula {dn_x:.4e} cm^-3")
print(f"crossing density / boron density {dn_x/BORON:.4f}")
print(f"leading estimate {estimate:.3e} cm^-3")
for iron, value, shift in zip(irons, crossings, shifts):
    print(f"iron {iron:.0e} cm^-3: kinetic crossing {value:.5e} cm^-3,"
          f" shift {100*shift:.4f} %")
for iron in (1e11, 1e12, 1e13):
    tau = derived_lifetime(si, dn_x, iron)[0]
    print(f"iron {iron:.0e}: iron-limited lifetime at crossing"
          f" {tau*1e6:.2f} us")
print(f"other-defect lifetime {TAU_OTHER*1e6:.0f} us")
print(f"radiative coefficient {B_RAD:.0e} cm^3/s")
print(f"Auger coefficients n {AUGER_N:.0e}, p {AUGER_P:.0e} cm^6/s")
print("total lifetimes for iron 1e12 cm^-3:")
for x in (1e13, dn_x, 1e15, 1e16):
    before = x / total_rate(si, x, 1e12, 0) * 1e6
    after = x / total_rate(si, x, 0, 1e12) * 1e6
    print(f"  dn {x:.3e} cm^-3: before {before:.2f}, after {after:.2f} us")
occupied = filled_share(si, dn_x, BORON + dn_x)
print(f"electron occupancy at crossing: pair {occupied[0]:.3f},"
      f" interstitial {occupied[1]:.3f}")
print(f"crossing, 30 % and 70 % paired: {partial[0]:.4e},"
      f" {partial[1]:.4e} cm^-3")
for b, value in zip(dopings, by_doping):
    print(f"boron {b:.0e} cm^-3: crossing {value:.4e} cm^-3")
print(f"no-crossing case (pair Ec-0.50 eV, sigma_n 5e-14 cm^2):"
      f" formula {dn_deep:.2e} cm^-3")
print(f"crossing at 310 K {dn_warm:.3e} cm^-3")
print(f"crossing, pair level 10 meV shallower {shallow:.3e} cm^-3")
print(f"conductance axis (mobilities {MU_N:.0f}, {MU_P:.0f} cm^2/Vs):")
print(f"  shift {100*conductance[0]:.3f} % at iron 1e12,"
      f" {100*conductance[1]:.3f} % at 1e13")
print(f"positive pairs taken as inactive (level Ev+{PAIR_DONOR_HEIGHT:.2f} eV):"
      f" share {100*positive:.2f} %, shift {100*shift_positive:.2f} %")
print(f"added 2 ms channel after light: shift {100*added[0]:.2f},"
      f" {100*added[1]:.2f}, {100*added[2]:.2f} %")
print("  for iron 1e11, 1e12, 1e13 cm^-3")
print(f"Fermi degeneracy correction {100*degeneracy:.4f} %")
print("every check passed")
```

It prints:

```
boron 1.0e+16 cm^-3, T 300 K, kT 0.02585 eV, gap 1.12 eV
Nc 2.90e+19, Nv 3.10e+19 cm^-3
thermal speeds: electron 2.0e+07, hole 1.6e+07 cm/s
pair level below Ec 0.23 eV
interstitial level above Ev 0.38 eV
pair: sigma_n 3.0e-14, sigma_p 2.0e-15 cm^2
  cn 6.000e-07, cp 3.200e-08 cm^3/s
  n1 3.968e+15, p1 3.468e+04 cm^-3
  D at dn=0 1.4067e+23 s cm^-6
  dD/d(dn) 3.2917e+07 s cm^-3
interstitial: sigma_n 4.0e-14, sigma_p 7.0e-17 cm^2
  cn 8.000e-07, cp 1.120e-09 cm^3/s
  n1 1.074e+07, p1 1.281e+13 cm^-3
  D at dn=0 1.2516e+22 s cm^-6
  dD/d(dn) 8.9411e+08 s cm^-3
ni 1.173e+10, n0 1.376e+04 cm^-3
crossing density, formula 1.4881e+14 cm^-3
crossing density / boron density 0.0149
leading estimate 1.389e+14 cm^-3
iron 1e+10 cm^-3: kinetic crossing 1.48805e+14 cm^-3, shift 0.0001 %
iron 1e+11 cm^-3: kinetic crossing 1.48806e+14 cm^-3, shift 0.0009 %
iron 1e+12 cm^-3: kinetic crossing 1.48818e+14 cm^-3, shift 0.0087 %
iron 1e+13 cm^-3: kinetic crossing 1.48935e+14 cm^-3, shift 0.0870 %
iron 1e+11: iron-limited lifetime at crossing 143.43 us
iron 1e+12: iron-limited lifetime at crossing 14.34 us
iron 1e+13: iron-limited lifetime at crossing 1.43 us
other-defect lifetime 500 us
radiative coefficient 5e-15 cm^3/s
Auger coefficients n 3e-31, p 1e-31 cm^6/s
total lifetimes for iron 1e12 cm^-3:
  dn 1.000e+13 cm^-3: before 13.69, after 2.13 us
  dn 1.488e+14 cm^-3: before 13.93, after 13.93 us
  dn 1.000e+15 cm^-3: before 15.28, after 70.41 us
  dn 1.000e+16 cm^-3: before 22.34, after 225.54 us
electron occupancy at crossing: pair 0.032, interstitial 0.913
crossing, 30 % and 70 % paired: 1.4882e+14, 1.4882e+14 cm^-3
boron 3e+15 cm^-3: crossing 1.4542e+14 cm^-3
boron 1e+16 cm^-3: crossing 1.4881e+14 cm^-3
boron 3e+16 cm^-3: crossing 1.5848e+14 cm^-3
no-crossing case (pair Ec-0.50 eV, sigma_n 5e-14 cm^2): formula -2.92e+12 cm^-3
crossing at 310 K 2.063e+14 cm^-3
crossing, pair level 10 meV shallower 2.168e+14 cm^-3
conductance axis (mobilities 1100, 400 cm^2/Vs):
  shift -0.009 % at iron 1e12, -0.044 % at 1e13
positive pairs taken as inactive (level Ev+0.10 eV): share 1.54 %, shift 1.78 %
added 2 ms channel after light: shift 8.82, 0.83, 0.17 %
  for iron 1e11, 1e12, 1e13 cm^-3
Fermi degeneracy correction 0.0114 %
every check passed
```
